**Dirac–Coulomb moments from generalised virial relations**

The program treats the moments $A_s$, $B_s$, $C_s$ of $P^2+Q^2$, $P^2-Q^2$ and $2PQ$ for an electron bound to a point nucleus of charge $Z$, where $P$ and $Q$ are the radial Dirac functions. Three linear relations connect the indices $s$ and $s-1$ for $s>-2\gamma$, with $\gamma=\sqrt{\kappa^2-(Z/c)^2}$ and $\kappa$ the Dirac angular quantum number. Reference energies come from a shooting calculation that does not use the energy formula, and reference moments come from quadrature. For five levels at $Z=74$ the program asserts the energy formula, the three relations, the recurrences in both directions and the closed forms for $A_1$ and the moments of index $-2$. It also asserts the two Hellmann–Feynman derivatives for the $2p$ levels, the nonrelativistic limit and Kramers relation for a $3p$ orbital, and the divergence of the $s=-3$ moment of $2p_{1/2}$. The recurrence moments agree with quadrature to about $10^{-15}$, relative to $A_s$. The output lists the moments of $2p_{1/2}$ and $2p_{3/2}$ in hydrogen-like tungsten with a point nucleus, with mean radii of 3.09 and 3.47 pm. Not all printed digits carry over to the real ion: the finite size of the nucleus lowers $A_{-2}$ of $2p_{1/2}$ by about 0.6% and $A_{-4}$ of $2p_{3/2}$ by about 0.2%, while the mean radii change by less than 0.01%.

## Check in Python

```python
"""Moments of Dirac-Coulomb bound states from generalised virial relations.

Radial equations (Hartree units, E includes the rest energy c^2, V = -Z/r):
    P' + kappa P/r =  (E + c^2 - V) Q/c
    Q' - kappa Q/r = -(E - c^2 - V) P/c
Moments: A_s = int r^s (P^2+Q^2), B_s = int r^s (P^2-Q^2), C_s = int r^s 2PQ.
With zeta = Z/c, gamma = sqrt(kappa^2-zeta^2), eps = E/c^2, for s > -2 gamma:
    2 c C_s                      = 2 kappa B_(s-1) - s A_(s-1)
    2 eps c C_s + 2 zeta C_(s-1) = 2 kappa A_(s-1) - s B_(s-1)
    2 c (A_s - eps B_s)          = 2 zeta B_(s-1) - s C_(s-1)
Under test: these relations and the recurrences that follow from them.
Reference side: shooting for the energy, then quadrature of P and Q.
"""
import numpy as np
import mpmath as mp
from scipy import constants

mp.mp.dps = 40
LIGHT = 1 / mp.mpf(constants.fine_structure)
CHARGE = mp.mpf(74)


# ---------- reference side: shooting and quadrature ----------
def series_coefficients(energy, Z, kappa, n, c, terms=300):
    """Coefficients of exp(-lam r) r^gamma sum_k u_k (r/R)^k, same for w_k.

    energy is measured from c^2; R is a radius far outside the orbital.
    """
    zeta = Z / c
    gamma = mp.sqrt(kappa**2 - zeta**2)
    eps = 1 + energy / c**2
    lam = c * mp.sqrt(1 - eps**2)
    R = 40 * n / Z
    u, w = [mp.mpf(1)], [(gamma + kappa) / zeta]
    plus, minus, decay = R * c * (1 + eps), R * c * (1 - eps), R * lam
    for k in range(1, terms):
        first = plus * w[-1] + decay * u[-1]
        second = minus * u[-1] + decay * w[-1]
        det = k * (k + 2 * gamma)
        u.append(((gamma + k - kappa) * first + zeta * second) / det)
        w.append(((gamma + k + kappa) * second - zeta * first) / det)
    return u, w, R, lam, gamma


def shoot(Z, kappa, nr, c):
    """Energy (rest energy removed) for which P vanishes at the far radius R."""
    n = nr + abs(kappa)

    def far_value(energy):
        return mp.fsum(series_coefficients(energy, Z, kappa, n, c)[0])

    low, high = -1.3 * Z**2 / (2 * n**2), -Z**2 / (2 * n**2)
    f_low, f_high = far_value(low), far_value(high)
    assert f_low * f_high < 0
    for _ in range(15):
        middle = (low + high) / 2
        f_middle = far_value(middle)
        if f_middle * f_low > 0:
            low, f_low = middle, f_middle
        else:
            high, f_high = middle, f_middle
    x0, f0, x1, f1 = low, f_low, high, f_high
    for _ in range(12):
        if f1 == f0:
            break
        step = -f1 * (x1 - x0) / (f1 - f0)
        x0, f0 = x1, f1
        x1 = x1 + step
        if abs(step) < mp.mpf(10)**(-30) * abs(x1):
            break
        f1 = far_value(x1)
    return x1


class NumericalLevel:
    """Wave function from shooting; moments by trapezoid rule in t = ln r."""

    def __init__(self, Z, kappa, nr, c):
        self.energy = shoot(Z, kappa, nr, c)
        u, w, R, lam, gamma = series_coefficients(
            self.energy, Z, kappa, nr + abs(kappa), c, nr + 3)
        largest = max(abs(x) for x in u[:nr + 1] + w[:nr + 1])
        assert abs(u[nr + 1]) + abs(w[nr + 1]) < 1e-12 * largest
        self.t = np.arange(-70.0, float(mp.log(R)), 0.01)
        self.r = np.exp(self.t)
        envelope = np.exp(-float(lam) * self.r + float(gamma) * self.t)
        x = self.r / float(R)
        P = envelope * sum(float(u[k]) * x**k for k in range(nr + 1))
        Q = envelope * sum(float(w[k]) * x**k for k in range(nr + 1))
        norm = np.sum(self.r * (P**2 + Q**2)) * 0.01
        self.densities = [(P**2 + Q**2) / norm, (P**2 - Q**2) / norm,
                          2 * P * Q / norm]

    def moments(self, s):
        weight = np.exp((s + 1) * self.t) * 0.01
        return [float(np.sum(weight * d)) for d in self.densities]


# ---------- formula side: seeds and recurrences ----------
def level_parameters(Z, kappa, nr, c):
    zeta = Z / c
    gamma = mp.sqrt(kappa**2 - zeta**2)
    N = mp.sqrt((nr + gamma)**2 + zeta**2)
    return zeta, gamma, N, (nr + gamma) / N


def step_up(previous, s, kappa, zeta, N, eps, c):
    """Moments of index s from those of index s-1 (s not equal to -1)."""
    A, B, C = previous
    C_new = (kappa * B - s * A / 2) / c
    D = (zeta * B - s * C / 2) / c
    B_new = ((2 * kappa + (s + 1) * eps) * D - 2 * zeta * C_new)
    B_new = B_new / ((s + 1) * (zeta / N)**2)
    return D + eps * B_new, B_new, C_new


def step_down(current, s, kappa, zeta, gamma, eps, c):
    """Moments of index s-1 from those of index s (s not 0 or +-2 gamma)."""
    A, B, C = current
    D = A - eps * B
    B_new = 2 * c * ((2 * kappa + s * eps) * C - 2 * zeta * D)
    B_new = B_new / (4 * gamma**2 - s**2)
    A_new = (2 * kappa * B_new - 2 * c * C) / s
    return A_new, B_new, (2 * zeta * B_new - 2 * c * D) / s


def recurrence_moments(Z, kappa, nr, c, top):
    zeta, gamma, N, eps = level_parameters(Z, kappa, nr, c)
    table = {0: (mp.mpf(1), eps, kappa * zeta / N**2),
             -1: (Z * (kappa**2 + nr * gamma) / (gamma * N**3),
                  Z / N**2, c * kappa * zeta**2 / (gamma * N**3))}
    for s in range(1, top + 1):
        table[s] = step_up(table[s - 1], s, kappa, zeta, N, eps, c)
    s = -1
    while s > -2 * gamma:
        table[s - 1] = step_down(table[s], s, kappa, zeta, gamma, eps, c)
        s -= 1
    return table


def mismatch(first, second):
    """Largest difference of two triples relative to the first A moment."""
    return max(abs(float(a) - float(b)) for a, b in zip(first, second)) \
        / abs(float(first[0]))


# ---------- tests on five levels ----------
levels = {"1s1/2": (-1, 0), "2p1/2": (1, 1), "2p3/2": (-2, 0),
          "3s1/2": (-1, 2), "3d3/2": (2, 1)}
worst = dict(energy=0.0, relations=0.0, recurrence=0.0, fractional=0.0,
             closed=0.0, derivative=0.0)
numerical, tables = {}, {}
c, Z = LIGHT, CHARGE
cf = float(c)
for name, (kappa, nr) in levels.items():
    state = NumericalLevel(Z, kappa, nr, c)
    numerical[name] = state
    zeta, gamma, N, eps = level_parameters(Z, kappa, nr, c)
    formula_energy = c**2 * (eps - 1)
    worst["energy"] = max(worst["energy"],
                          float(abs(state.energy / formula_energy - 1)))

    # three relations, with the energy found by shooting
    e_num, z_num = float(1 + state.energy / c**2), float(zeta)
    for s in (-0.7, 0.0, 0.5, 1.0, 2.3):
        A, B, C = state.moments(s)
        a, b, g = state.moments(s - 1)
        relations = [(2 * cf * C, -2 * kappa * b, s * a),
                     (2 * e_num * cf * C, 2 * z_num * g,
                      -2 * kappa * a, s * b),
                     (2 * cf * A, -2 * cf * e_num * B,
                      -2 * z_num * b, s * g)]
        for terms in relations:
            residual = abs(sum(terms)) / sum(abs(x) for x in terms)
            worst["relations"] = max(worst["relations"], residual)

    # integer chain in both directions
    table = recurrence_moments(Z, kappa, nr, c, 5)
    tables[name] = table
    for s, triple in table.items():
        worst["recurrence"] = max(worst["recurrence"],
                                  mismatch(state.moments(s), triple))

    # single steps at non-integer index, started from quadrature
    start = [mp.mpf(x) for x in state.moments(0.3)]
    up = step_up(start, mp.mpf(1.3), kappa, zeta, N, eps, c)
    down = step_down(start, mp.mpf(0.3), kappa, zeta, gamma, eps, c)
    worst["fractional"] = max(worst["fractional"],
                              mismatch(state.moments(1.3), up),
                              mismatch(state.moments(-0.7), down))

    # closed forms for index 1 and -2
    A1 = (eps * (3 * N**2 - kappa**2) - kappa) / (2 * Z)
    common = 2 * Z**2 / (gamma * N**3 * (4 * gamma**2 - 1))
    Am2 = common * kappa * (2 * kappa * eps - 1)
    Bm2 = common * (2 * gamma**2 - kappa * eps)
    worst["closed"] = max(
        worst["closed"], abs(float(A1) / state.moments(1)[0] - 1),
        mismatch(state.moments(-2), (Am2, Bm2, zeta * Am2 / kappa)))

# Hellmann-Feynman: finite differences of shooting energies, fixed nr
h = mp.mpf(10)**(-6)
for name in ("2p1/2", "2p3/2"):
    kappa, nr = levels[name]
    slope_Z = (shoot(Z + h, kappa, nr, c) - shoot(Z - h, kappa, nr, c)) / (2*h)
    slope_k = (shoot(Z, kappa + h, nr, c) - shoot(Z, kappa - h, nr, c)) / (2*h)
    A, B, C = numerical[name].moments(-1)
    worst["derivative"] = max(worst["derivative"],
                              abs(float(-slope_Z) / A - 1),
                              abs(float(slope_k / c) / C - 1))

assert worst["energy"] < 1e-15
assert worst["relations"] < 1e-9
assert worst["recurrence"] < 1e-9
assert worst["fractional"] < 1e-8   # double-precision start, cancellation
assert worst["closed"] < 1e-9
assert worst["derivative"] < 1e-8   # finite-difference error

# nonrelativistic limit against the explicit 3p Schroedinger orbital
t = np.arange(-40.0, 3.0, 0.01)
r = np.exp(t)
zf = float(Z)
orbital = r**2 * (1 - zf * r / 6) * np.exp(-zf * r / 3)
schroedinger = {s: np.sum(r**(s + 1) * orbital**2) / np.sum(r * orbital**2)
                for s in range(-2, 5)}
slow = recurrence_moments(Z, 1, 2, 1000 * c, 4)
limit_error = max(abs(float(slow[s][0]) / schroedinger[s] - 1)
                  for s in schroedinger)
assert limit_error < 1e-4           # corrections of order (zeta/1000)^2
kramers_error = 0.0
for s in range(0, 5):
    parts = ((s + 1) * zf**2 / 9 * schroedinger[s],
             -(2 * s + 1) * zf * schroedinger[s - 1],
             s / 4 * (9 - s**2) * schroedinger[s - 2])
    kramers_error = max(kramers_error,
                        abs(sum(parts)) / sum(abs(x) for x in parts))
assert kramers_error < 1e-10

# divergence of the index -3 moment of 2p1/2 with a small-r cutoff
state = numerical["2p1/2"]
integrand = np.exp(-2 * state.t) * state.densities[0]
cut_30 = np.sum(integrand[state.t > -30.005])
cut_40 = np.sum(integrand[state.t > -40.005])
growth = float(np.log(cut_40 / cut_30) / 10)
zeta, gamma, N, eps = level_parameters(Z, 1, 1, c)
assert abs(growth - float(2 - 2 * gamma)) < 2e-3
formal = step_down(tables["2p1/2"][-2], -2, 1, zeta, gamma, eps, c)[0]


# ---------- worked example ----------
def show(x, digits=8):
    return mp.nstr(mp.mpf(x), digits)


print("Hydrogen-like W: Z =", int(Z), " c =", show(c, 9), "a.u.")
print("zeta = Z/c =", show(zeta), "(dimensionless)")
for name in ("2p1/2", "2p3/2"):
    kappa, nr = levels[name]
    _, g_, N_, e_ = level_parameters(Z, kappa, nr, c)
    print(f"{name}: kappa = {kappa}, n_r = {nr}, gamma = {show(g_)},"
          f" N = {show(N_)}, eps = {show(e_)}")
    print(f"  E - c^2 = {show(c**2 * (e_ - 1))} hartree;"
          f" moments exist for s > {show(-2 * g_ - 1, 5)}")
    print("  s, A_s, B_s, C_s (each in bohr^s):")
    for s in sorted(tables[name]):
        if s <= 4:
            print(f"  {s:3d}  " + "  ".join(show(x) for x in tables[name][s]))
seed, lower = tables["2p1/2"][0], tables["2p1/2"][-1]
print("2p1/2 step up to s=1: D_1 = A_1 - eps B_1 =",
      show((zeta * seed[1] - seed[2] / 2) / c), "bohr")
print("2p1/2 1 - eps^2 =", show((zeta / N)**2), "(dimensionless)")
print("2p1/2 step down from s=-1: D_-1 =",
      show(lower[0] - eps * lower[1]), "bohr^-1")
print("2p1/2 4 gamma^2 - 1 =", show(4 * gamma**2 - 1), "(dimensionless)")
nonrel = recurrence_moments(Z, 1, 1, 10**6 * c, 1)
for s in (-2, -1, 1):
    print(f"Nonrelativistic 2p, s={s}: A = {show(nonrel[s][0])} bohr^{s};"
          f" ratios 2p1/2: {show(tables['2p1/2'][s][0] / nonrel[s][0], 6)},"
          f" 2p3/2: {show(tables['2p3/2'][s][0] / nonrel[s][0], 6)}")
bohr_pm = constants.physical_constants["Bohr radius"][0] * 1e12
for name in ("2p1/2", "2p3/2"):
    print(f"{name} mean radius = {show(tables[name][1][0] * bohr_pm, 6)} pm")
print("2p1/2, s=-3: cutoff growth exponent, measured =", show(growth, 6),
      " 2-2gamma =", show(2 - 2 * gamma, 6))
print("2p1/2, s=-3: formal recurrence value of A =", show(formal), "bohr^-3")
print("Largest relative deviations (dimensionless):")
for label, value in worst.items():
    print(f"  {label}: {value:.1e}")
print(f"  nonrelativistic limit at 1000 c: {limit_error:.1e}")
print(f"  Kramers relation, 3p orbital: {kramers_error:.1e}")
print("verified")
```

Printed output:

```
Hydrogen-like W: Z = 74  c = 137.035999 a.u.
zeta = Z/c = 0.54000409 (dimensionless)
2p1/2: kappa = 1, n_r = 1, gamma = 0.84166239, N = 1.919199, eps = 0.9595995
  E - c^2 = -758.67558 hartree; moments exist for s > -2.6833
  s, A_s, B_s, C_s (each in bohr^s):
   -2  922.79369  458.9796  498.31237
   -1  22.905712  20.090544  6.7163114
    0  1.0  0.9595995  0.14660779
    1  0.05840507  0.057480852  0.0033538596
    2  0.0042139446  0.004180817  -6.7443474e-6
    3  0.00036043394  0.00035836325  -1.5617064e-5
    4  3.5594012e-5  3.5383427e-5  -2.6453242e-6
2p3/2: kappa = -2, n_r = 0, gamma = 1.9257195, N = 2.0, eps = 0.96285975
  E - c^2 = -697.45177 hartree; moments exist for s > -4.8514
  s, A_s, B_s, C_s (each in bohr^s):
   -4  1732115.4  1667784.2  -467674.71
   -3  19929.603  19189.412  -5381.0335
   -2  498.62762  480.10847  -134.63048
   -1  19.213598  18.5  -5.1877107
    0  1.0  0.96285975  -0.27000204
    1  0.065559986  0.063125072  -0.01770133
    2  0.0051840576  0.0049915204  -0.0013997061
    3  0.00047997641  0.00046214996  -0.00012959461
    4  5.092575e-5  4.9034355e-5  -1.3750057e-5
2p1/2 step up to s=1: D_1 = A_1 - eps B_1 = 0.0032464737 bohr
2p1/2 1 - eps^2 = 0.079168804 (dimensionless)
2p1/2 step down from s=-1: D_-1 = 3.6268356 bohr^-1
2p1/2 4 gamma^2 - 1 = 1.8335823 (dimensionless)
Nonrelativistic 2p, s=-2: A = 456.33333 bohr^-2; ratios 2p1/2: 2.02219, 2p3/2: 1.09268
Nonrelativistic 2p, s=-1: A = 18.5 bohr^-1; ratios 2p1/2: 1.23815, 2p3/2: 1.03857
Nonrelativistic 2p, s=1: A = 0.067567568 bohr^1; ratios 2p1/2: 0.864395, 2p3/2: 0.970288
2p1/2 mean radius = 3.09066 pm
2p3/2 mean radius = 3.46929 pm
2p1/2, s=-3: cutoff growth exponent, measured = 0.316697  2-2gamma = 0.316675
2p1/2, s=-3: formal recurrence value of A = -44659.453 bohr^-3
Largest relative deviations (dimensionless):
  energy: 8.6e-27
  relations: 3.2e-16
  recurrence: 7.8e-16
  fractional: 6.8e-14
  closed: 7.8e-16
  derivative: 1.3e-12
  nonrelativistic limit at 1000 c: 6.0e-07
  Kramers relation, 3p orbital: 1.2e-16
verified
```
